Dear colleague,

If your CrBr$_3$ spectrum shows no splitting at the Dirac point, that bounds the Dzyaloshinskii–Moriya (DM) coupling from above, but it does not make the magnon bands topologically trivial. Below I derive the gap, the Chern numbers and the edge modes of the honeycomb ferromagnet, and then apply them to such a spectrum.

## 1. Premises and conventions

Take one honeycomb layer in the $xy$ plane, with $x,y,z$ right-handed, sublattices A and B, and nearest-neighbour distance $d$. The vectors from an A site to its B neighbours are

$$\boldsymbol\delta_1=d(0,1),\quad \boldsymbol\delta_2=d\left(-\tfrac{\sqrt3}{2},-\tfrac12\right),\quad \boldsymbol\delta_3=d\left(\tfrac{\sqrt3}{2},-\tfrac12\right).$$

The second neighbours of a site lie at $\pm\mathbf b_n$, with

$$\mathbf b_1=\boldsymbol\delta_2-\boldsymbol\delta_3,\quad \mathbf b_2=\boldsymbol\delta_3-\boldsymbol\delta_1,\quad \mathbf b_3=\boldsymbol\delta_1-\boldsymbol\delta_2 .$$

The Hamiltonian is

$$H=-J\sum_{\langle ij\rangle}\mathbf S_i\cdot\mathbf S_j+D\sum_{\langle\langle ij\rangle\rangle}\nu_{ij}\,\hat{\mathbf z}\cdot(\mathbf S_i\times\mathbf S_j),\qquad J>0 .$$

Spins are dimensionless with length quantum number $S$, and each pair is counted once. The sign $\nu_{ij}=-\nu_{ji}$ is $+1$ when $\mathbf r_j-\mathbf r_i=\mathbf b_n$ on sublattice A, and when $\mathbf r_j-\mathbf r_i=-\mathbf b_n$ on sublattice B. Since $\nu_{ij}$ and the cross product both change sign when $i$ and $j$ are exchanged, the order within a pair does not matter. Inversion about a hexagon centre swaps A with B and reverses $\mathbf b_n$, while spins, being axial vectors, keep their direction. Hence $H$ is symmetric under this inversion.

The magnet is in the fully polarised state $|F_\eta\rangle$, where every spin has $S^z=\eta S$ and $\eta=\pm1$. Reversing the magnetisation $M_z$ reverses $\eta$. I consider one magnon above this state.

## 2. The one-magnon problem

Written with raising and lowering operators, the two transverse combinations are

$$S^x_iS^x_j+S^y_iS^y_j=\tfrac12\left(S_i^-S_j^++S_i^+S_j^-\right),$$

$$\hat{\mathbf z}\cdot(\mathbf S_i\times\mathbf S_j)=\frac{1}{2i}\left(S_i^-S_j^+-S_i^+S_j^-\right).$$

Both conserve total $S^z$, so states with one magnon mix among themselves. Both also annihilate $|F_\eta\rangle$, because one of the two operators in each product would push a fully polarised spin beyond its limit. Thus $|F_\eta\rangle$ is an eigenstate of $H$, and I measure energies from it.

For $\eta=+1$ the normalised one-magnon states are $|i\rangle=S_i^-|F_+\rangle/\sqrt{2S}$. Since $S_j^+S_j^-|F_+\rangle=2S|F_+\rangle$,

$$S_i^-S_j^+|j\rangle=2S|i\rangle,\qquad S_i^+S_j^-|j\rangle=0 .$$

The exchange term therefore has the hopping element $-JS$ between nearest neighbours. Its diagonal part follows from $S^z_iS^z_j$, which falls from $S^2$ to $S(S-1)$ on each bond of the flipped site. Each of the three bonds costs $JS$, which gives $3JS$. The DM term gives $\langle i|H|j\rangle=-iDS\nu_{ij}$.

For $\eta=-1$ the states are $|i\rangle=S_i^+|F_-\rangle/\sqrt{2S}$, and the other product, $S_i^+S_j^-$, moves the magnon from $j$ to $i$. The exchange elements are unchanged, because both products enter them with the same sign. The DM element changes sign. For both orientations,

$$\langle i|H|j\rangle=\begin{cases}-JS & \text{nearest neighbours}\\ -i\eta DS\,\nu_{ij} & \text{second neighbours.}\end{cases}$$

This is the hopping problem of the Haldane model with purely imaginary second-neighbour hopping. No expansion in $1/S$ was needed.

## 3. Bands

Form Bloch states on each sublattice with phases $e^{i\mathbf k\cdot\mathbf r_i}$ taken at the actual site positions. The A–B element is $-JSf_{\mathbf k}$, with

$$f_{\mathbf k}=\sum_{n=1}^3e^{i\mathbf k\cdot\boldsymbol\delta_n}.$$

On sublattice A, the six second neighbours contribute

$$m_{\mathbf k}=-i\eta DS\sum_n\left(e^{i\mathbf k\cdot\mathbf b_n}-e^{-i\mathbf k\cdot\mathbf b_n}\right)=2\eta DS\sum_n\sin(\mathbf k\cdot\mathbf b_n).$$

On sublattice B the signs $\nu_{ij}$ are reversed, so the contribution is $-m_{\mathbf k}$. The Bloch matrix is

$$H_{\mathbf k}=3JS+\begin{pmatrix}m_{\mathbf k}&-JSf_{\mathbf k}\\-JSf^*_{\mathbf k}&-m_{\mathbf k}\end{pmatrix}=3JS+\mathbf h_{\mathbf k}\cdot\boldsymbol\sigma ,$$

where $h_x+ih_y=-JSf^*_{\mathbf k}$ and $h_z=m_{\mathbf k}$. The square of $\mathbf h\cdot\boldsymbol\sigma$ is $|\mathbf h|^2$ and its trace is zero. Hence

$$\boxed{E_\pm(\mathbf k)=3JS\pm\sqrt{J^2S^2|f_{\mathbf k}|^2+m_{\mathbf k}^2}}$$

A uniform field along $z$ adds the same energy to every one-magnon state, so it shifts both bands together and leaves the eigenvectors alone.

## 4. The gap at K

Three unit complex numbers add to zero when, and only when, their phases are spaced by $2\pi/3$. So $f_{\mathbf k}=0$ requires all three $\mathbf k\cdot\mathbf b_n$ to equal $2\pi/3$, or all three to equal $-2\pi/3$, modulo $2\pi$. Because $\mathbf b_2$ and $\mathbf b_3$ generate the lattice, each choice fixes one point modulo the reciprocal lattice:

$$\mathbf K=\left(\frac{4\pi}{3\sqrt3\,d},0\right),\qquad \mathbf K'=-\mathbf K .$$

At $\mathbf K$ each sine equals $\sqrt3/2$, and at $\mathbf K'$ each equals $-\sqrt3/2$. Therefore

$$m_{\mathbf K}=3\sqrt3\,\eta DS,\qquad m_{\mathbf K'}=-3\sqrt3\,\eta DS,$$

and the splitting at both points is

$$\boxed{\Delta_K=2|m_{\mathbf K}|=6\sqrt3\,|D|S}$$

For $D\neq0$, $f_{\mathbf k}$ and $m_{\mathbf k}$ never vanish together, so $E_-<3JS<E_+$ at every $\mathbf k$. The energy $3JS$ then lies in a gap of the whole bulk spectrum.

Now set $\mathbf k=\mathbf K+\mathbf q$ and expand $f$ to first order in $\mathbf q$. The phases $\mathbf K\cdot\boldsymbol\delta_n$ are $0,-2\pi/3,2\pi/3$, which gives

$$f_{\mathbf K+\mathbf q}\simeq i\sum_n(\mathbf q\cdot\boldsymbol\delta_n)\,e^{i\mathbf K\cdot\boldsymbol\delta_n}=\frac{3d}{2}(-q_x+iq_y),$$

$$h_x+ih_y\simeq\frac{3JSd}{2}(q_x+iq_y).$$

The azimuth $\varphi$ of $\mathbf h$ thus turns by $+2\pi$ on an anticlockwise circle about $\mathbf K$: the winding is $w_{\mathbf K}=+1$. From $f_{-\mathbf k}=f^*_{\mathbf k}$ one finds $h_x+ih_y\simeq-\frac{3JSd}{2}(q_x-iq_y)$ near $\mathbf K'$, so $w_{\mathbf K'}=-1$.

## 5. Chern numbers

For a band with normalised eigenvector $u$, I use

$$\mathbf A=i\langle u|\nabla_{\mathbf k}u\rangle,\qquad \Omega=\partial_{k_x}A_y-\partial_{k_y}A_x,\qquad C=\frac1{2\pi}\int_{\rm BZ}\Omega\,d^2k .$$

Let $\vartheta$ be the polar angle of $\mathbf h$, so that $\cos\vartheta=m_{\mathbf k}/|\mathbf h_{\mathbf k}|$. The eigenvectors of the upper and lower band are

$$u_+=\begin{pmatrix}\cos\frac\vartheta2\\ e^{i\varphi}\sin\frac\vartheta2\end{pmatrix},\qquad u_-=\begin{pmatrix}-e^{-i\varphi}\sin\frac\vartheta2\\ \cos\frac\vartheta2\end{pmatrix}.$$

Differentiation gives

$$\mathbf A_+=-\sin^2\frac\vartheta2\,\nabla\varphi,\qquad \mathbf A_-=-\mathbf A_+ ,$$

so $C_-=-C_+$.

This connection is periodic in $\mathbf k$. For a reciprocal lattice vector $\mathbf G$, the differences $\boldsymbol\delta_n-\boldsymbol\delta_1$ are lattice vectors, hence $f_{\mathbf k+\mathbf G}=e^{i\mathbf G\cdot\boldsymbol\delta_1}f_{\mathbf k}$. The shift changes $\varphi$ by a constant, which the gradient removes, and $\vartheta$ is periodic because $|f|$ and $m$ are.

The connection is smooth except where $\varphi$ is undefined, at $\mathbf K$ and $\mathbf K'$. Choose a reciprocal cell with both points in its interior, cut out a small disc around each, and apply Stokes' theorem. The outer boundary cancels by periodicity, and the boundaries of the discs remain:

$$2\pi C_+=-\sum_{v=\mathbf K,\mathbf K'}\oint_v\mathbf A_+\cdot d\mathbf k ,$$

with the circles run anticlockwise and shrunk to zero. If $m_v>0$, then $\vartheta\to0$ and the circle contributes nothing. If $m_v<0$, then $\vartheta\to\pi$ and the circle integral is $-2\pi w_v$. So $C_+$ equals the winding at the point where $m$ is negative.

- For $\eta D>0$ that point is $\mathbf K'$, and $C_+=-1$.
- For $\eta D<0$ it is $\mathbf K$, and $C_+=+1$.

In one line,

$$\boxed{C_\pm=\mp\,\mathrm{sgn}(\eta D)}$$

Reversing either $D$ or $M_z$ exchanges the two Chern numbers, while reversing both restores them.

## 6. Edge modes

The one-magnon Hamiltonian is a Hermitian hopping matrix of finite range. For such a matrix with a bulk gap, and an edge that keeps translation symmetry along itself, the bulk–boundary correspondence states the following. At an energy in the gap, the number of edge modes running one way minus the number running the other way has the magnitude of the summed Chern numbers of the bands below. Here that sum is $C_-=\pm1$. Each edge therefore carries a net number of one chiral mode through $3JS$, and its direction reverses with the sign of $DM_z$.

A zigzag ribbon shows part of this directly. Let its edges run along $x$, put $\theta=\sqrt3\,k_xd$, and order the rows across the ribbon as $B_0,A_1,B_1,\dots,A_N$. The nearest-neighbour elements alternate between $-2JS\cos(\theta/2)$, starting with $B_0$–$A_1$, and $-JS$. The exchange part of the diagonal is $3JS$, but $2JS$ in the two outermost rows, which have lost one neighbour. The DM term adds $-2\eta DS\sin\theta$ to the diagonal on A and couples adjacent A rows by $2\eta DS\sin(\theta/2)$; on B both signs are reversed.

**At $\theta=0$** the DM term vanishes. The $N$ strong bonds alone give the eigenvalues $0$ and $4JS$, each $N$ times. The weak bonds add a matrix with eigenvalues $0$ and $2JS$. By Weyl's inequalities, $N$ levels then lie at or below $2JS$ and $N$ at or above $4JS$. So $N$ levels are below $3JS$.

**At $\theta=\pi$** the strong bonds vanish. Without DM coupling, the two outermost rows sit at $2JS$, and $N-1$ pairs give $2JS$ and $4JS$. The DM matrix consists of chains with coupling $2|D|S$, so it moves a level by at most $4|D|S$. For $4|D|<J$, exactly $N+1$ levels are below $3JS$.

One more level has thus come below $3JS$ on the way from $0$ to $\pi$. For $D\neq0$ and a wide ribbon, the levels that cross $3JS$ belong to the edges, since the bulk has none there. Let $\ell$ and $r$ be the net numbers that come down at the lower and the upper edge, so that $\ell+r=1$. Inversion exchanges the edges and maps $\theta$ to $-\theta$, so from $\pi$ to $2\pi$ the lower edge contributes $-r$. Its total over the full period is $\ell-r=1-2r$, an odd number, so each edge has a chiral mode. The correspondence fixes the magnitude at one.

## 7. Illustration: a CrBr$_3$ spectrum with no visible gap

I describe CrBr$_3$ by a model: one layer with the Hamiltonian of section 1, an assumed spin $S=$ 1.5 and an assumed exchange $J=$ 1.5 meV. The numbers below belong to this model. As a made-up reading, suppose your scan at $\mathbf K$ shows a single line and excludes any splitting above 0.4 meV.

The line is centred at $3JS=$ 6.75 meV. The gap formula turns the reading into a bound on the DM coupling:

$$|D|\le\frac{\Delta_{\max}}{6\sqrt3\,S}.$$

This gives $|D|\le$ 0.0257 meV, or $|D|/J\le$ 0.0171. The condition $4|D|<J$ of the ribbon argument is met.

The bound also tells you how closely the scan must pass the Dirac point. To leading order in $q$, the splitting near $\mathbf K$ is

$$E_+-E_-\simeq2\sqrt{\left(\tfrac32JSdq\right)^2+m_{\mathbf K}^2}.$$

The two terms under the root are equal at $q^*d=2\sqrt3\,|D|/J$, where the splitting is $\sqrt2$ times its value at $\mathbf K$. With the largest allowed $|D|$, this radius is 2.45 % of $|\mathbf K|$. A smaller $|D|$ shrinks it in proportion.

The reading leaves two cases open. If $D=0$, the bands touch at $\mathbf K$ and $\mathbf K'$, and separate Chern numbers are undefined. If $0<|D|\le$ 0.0257 meV, the bands carry Chern numbers $\pm1$ and each edge has its net chiral mode, however small the gap. The splitting depends on $|D|$ alone, so even a resolved gap would leave the sign of $D$, and with it the direction of the edge mode, undetermined.